# Graphene and the dielectric half-space it imitates for outside charges: a program that tests the result

```python
"""Undoped graphene in static RPA, seen by charges on one side, acts as
a dielectric half-space with permittivity eps_eq = 1 + pi*alpha.
alpha = e^2/(4 pi eps0 hbar v) is the vacuum coupling, v the Dirac velocity.
Pi(q) is the positive static polarization, with four flavours.
eps = 1 + pi*alpha/2 is the in-plane RPA factor; R = 1 - 1/eps.
Program units: nm and eV; E2 = e^2/(4 pi eps0), HV = hbar*v.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.special import expit, j0

# Inputs
ALPHA = 2.2
HEIGHT = 1.0             # nm, charge above sheet
TEMPERATURE = 300.0      # K
RESIDUAL_MU = 0.03       # eV, rough residual chemical potential
LATTICE = 0.246          # nm, rough graphene lattice constant
SIGMA_LENGTH = 0.2       # nm, rough assumed sigma-electron screening length
SUBSTRATE = 3.9          # rough permittivity of silicon dioxide

E2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9
HV = E2 / ALPHA
VELOCITY = HV * 1e-9 * const.e / const.hbar
KT = const.k * TEMPERATURE / const.e
EPS = 1 + np.pi * ALPHA / 2
EPS_EQ = 1 + np.pi * ALPHA
R = (EPS_EQ - 1) / (EPS_EQ + 1)


def unit_gauss(count):
    """Gauss-Legendre nodes and weights on the interval (0, 1)."""
    nodes, weights = np.polynomial.legendre.leggauss(count)
    return (nodes + 1) / 2, weights / 2


X, W = unit_gauss(80)


def polarization(q, kt, mu=0.0):
    """Static polarization from band sums; kt -> 0 gives the undoped sheet.

    Exchange of k and k+q is a symmetry, so only the half-plane
    with k < |k+q| is integrated, and the result is doubled.
    """
    scale = q + (kt + abs(mu)) / HV
    total = 0.0
    for low, high in ((0, np.pi / 2), (np.pi / 2, np.pi)):
        cosine = np.cos(low + (high - low) * X)[:, None]
        tmax = np.where(cosine > 0, 1.0,
                        q / (q + 2 * scale * np.abs(cosine)))
        t = tmax * X[None, :]
        k = scale * t / (1 - t)
        jacobian = scale * tmax / (1 - t)**2
        kp = np.sqrt(k**2 + q**2 + 2 * k * q * cosine)
        overlap = (k + q * cosine) / kp
        upper, upper_p = (expit((mu - HV * p) / kt) for p in (k, kp))
        lower, lower_p = (expit((mu + HV * p) / kt) for p in (k, kp))
        inter = (lower - upper_p + lower_p - upper) / (HV * (k + kp))
        intra = (upper - upper_p + lower_p - lower) / (HV * (kp - k))
        summand = ((1 - overlap) * inter + (1 + overlap) * intra) / 2
        total += (high - low) * np.sum(
            W[:, None] * W[None, :] * k * jacobian * summand)
    return 4 * total * 4 / (4 * np.pi**2)


# Polarization by quadrature at two wavenumbers
for q_test in (0.3, 1.0):
    assert abs(polarization(q_test, 1e-8) / (q_test / (4 * HV)) - 1) < 1e-5

# Long-wave limit of the thermal polarization is the compressibility
for mu_test in (0.0, RESIDUAL_MU):
    ratio = mu_test / KT
    compressibility = 2 * KT / (np.pi * HV**2) * (
        np.logaddexp(0, ratio) + np.logaddexp(0, -ratio))
    computed = polarization(0.02 * KT / HV, KT, mu_test)
    assert abs(computed / compressibility - 1) < 0.01


def lattice_polarization(q, count=1500):
    """Interband response of the nearest-neighbour honeycomb lattice."""
    vectors = LATTICE * np.array([[0.5, np.sqrt(3) / 2],
                                  [-0.5, np.sqrt(3) / 2]])
    reciprocal = 2 * np.pi * np.linalg.inv(vectors).T
    first = np.array([0.0, LATTICE / np.sqrt(3)])
    bonds = (first, first - vectors[0], first - vectors[1])
    u = (np.arange(count) + 0.5) / count
    kx = u[:, None] * reciprocal[0, 0] + u[None, :] * reciprocal[1, 0]
    ky = u[:, None] * reciprocal[0, 1] + u[None, :] * reciprocal[1, 1]
    f = sum(np.exp(1j * (kx * b[0] + ky * b[1])) for b in bonds)
    fp = sum(np.exp(1j * ((kx + q) * b[0] + ky * b[1])) for b in bonds)
    size, size_p = np.abs(f), np.abs(fp)
    overlap = np.real(np.conj(f) * fp) / (size * size_p)
    hopping = 2 * HV / (np.sqrt(3) * LATTICE)
    cell = abs(np.linalg.det(vectors))
    return 2 * np.mean((1 - overlap) / (hopping * (size + size_p))) / cell


Q_TYPICAL = 1 / (2 * HEIGHT)
lattice_change = lattice_polarization(Q_TYPICAL) / (Q_TYPICAL / (4 * HV)) - 1
# At this wavenumber the lattice correction is well below one percent.
assert abs(lattice_change) < 0.05


def cosine_response(strength, nmax=20):
    """Density response to strength*cos(x), in units hbar*v = q = 1."""
    harmonics = np.arange(-nmax, nmax + 1)
    m = len(harmonics)
    identity = np.eye(m)
    sx, sz = np.array([[0, 1], [1, 0]]), np.diag([1, -1])
    kx = (np.arange(16) + 0.5) / 16 - 0.5
    u, wu = unit_gauss(24)
    ky, wky = u / (1 - u), wu / (1 - u)**2
    static = np.kron(sx, np.diag(harmonics)) + strength / 2 * np.kron(
        np.eye(2), np.eye(m, k=1) + np.eye(m, k=-1))
    hamiltonian = (static
                   + kx[:, None, None, None] * np.kron(sx, identity)
                   + ky[None, :, None, None] * np.kron(sz, identity))
    states = np.linalg.eigh(hamiltonian)[1][..., :m]
    up, down = states[:, :, :m, :], states[:, :, m:, :]
    harmonic = np.sum(up[:, :, :-1] * up[:, :, 1:]
                      + down[:, :, :-1] * down[:, :, 1:], axis=(2, 3))
    amplitude = 4 * 2 * 2 / (4 * np.pi**2) * np.sum(
        np.mean(harmonic, axis=0) * wky)
    return -amplitude / strength


linear_response = cosine_response(0.02)
# The finite plane-wave basis leaves out about one percent.
assert abs(linear_response / 0.25 - 1) < 0.03
nonlinear_change = cosine_response(ALPHA / EPS) / linear_response - 1


def poisson(q, source_steps, eps_below, sheet):
    """Finite-difference potential; free solution is exp(-q*distance).

    sheet = 4*pi*E2*Pi(q), or zero when there is no graphene.
    """
    count, middle = 4001, 2000
    step = 30 / q / (count - 1)
    face = np.where(np.arange(count - 1) < middle, eps_below, 1.0)
    left, right = np.r_[face[0], face], np.r_[face, face[-1]]
    bands = np.zeros((3, count))
    bands[1] = (left + right) * (1 / step + q**2 * step / 2)
    bands[1, middle] += sheet
    bands[0, 1:] = bands[2, :-1] = -face / step
    source = np.zeros(count)
    source[middle + source_steps] = 2 * q
    z = (np.arange(count) - middle) * step
    return z, solve_banded((1, 1), bands, source)


# Sheet against half-space: charge above, charge below, and a substrate
for q_test in (0.2, 1.3):
    sheet_term = 4 * np.pi * E2 * polarization(q_test, 1e-8)
    z, graphene = poisson(q_test, 200, 1.0, sheet_term)
    _, dielectric = poisson(q_test, 200, EPS_EQ, 0.0)
    distance = z[2200]
    image = (np.exp(-q_test * np.abs(z - distance))
             - R * np.exp(-q_test * (np.abs(z) + distance)))
    assert np.max(np.abs(graphene - dielectric)) < 1e-4
    assert np.max(np.abs(graphene - image)) < 1e-4
    _, graphene_b = poisson(q_test, -200, 1.0, sheet_term)
    _, dielectric_b = poisson(q_test, -200, EPS_EQ, 0.0)
    difference = np.abs(graphene_b - dielectric_b)
    assert np.max(difference[2000:]) < 1e-4
    assert np.max(difference[:2000]) > 0.1
    _, supported = poisson(q_test, 200, SUBSTRATE, sheet_term)
    _, substitute = poisson(q_test, 200, SUBSTRATE + np.pi * ALPHA, 0.0)
    assert np.max(np.abs(supported - substitute)) < 1e-4


def induced_density(radius):
    """Induced charge density in units of e per nm^2."""
    return -R * HEIGHT / (2 * np.pi * (radius**2 + HEIGHT**2)**1.5)


for radius in (0.0, 1.7):
    transform = quad(lambda q: q * j0(q * radius) * np.exp(-q * HEIGHT),
                     0, 40 / HEIGHT, limit=200)[0]
    assert abs(-R * transform / (2 * np.pi) - induced_density(radius)) < 1e-7

ENERGY = -R * E2 / (4 * HEIGHT)
real_space_energy = 0.5 * E2 * quad(
    lambda r: 2 * np.pi * r * induced_density(r) / np.hypot(r, HEIGHT),
    0, np.inf)[0]
assert abs(real_space_energy / ENERGY - 1) < 1e-7


def image_energy(screening):
    """Image energy for a wavenumber-dependent in-plane RPA factor."""
    y = 6 * X
    q = y**2 / (2 * HEIGHT)
    reflection = np.array([1 - 1 / screening(value) for value in q])
    return -E2 / (4 * HEIGHT) * np.sum(
        6 * W * 2 * y * np.exp(-y**2) * reflection)


assert abs(image_energy(lambda q: EPS) / ENERGY - 1) < 1e-8


def thermal_screening(q, mu=0.0):
    return 1 + 2 * np.pi * E2 * polarization(q, KT, mu) / q


thermal_energy = image_energy(thermal_screening)
doped_energy = image_energy(lambda q: thermal_screening(q, RESIDUAL_MU))
sigma_energy = image_energy(lambda q: EPS + SIGMA_LENGTH * q)
net_density = 2 / (np.pi * HV**2) * quad(
    lambda e: e * (expit((RESIDUAL_MU - e) / KT)
                   - expit((-RESIDUAL_MU - e) / KT)), 0, 50 * KT)[0]

# Velocity gain from statically screened exchange with a Dirac-cone cutoff
CUTOFF = np.sqrt(2 * np.pi / (np.sqrt(3) / 2 * LATTICE**2))


def exchange_gain(k):
    nodes, weights = unit_gauss(300)
    angle = np.pi * nodes[:, None]
    cosine, sine = np.cos(angle), np.sin(angle)
    smax = -k * cosine + np.sqrt(CUTOFF**2 - k**2 * sine**2)
    s = smax * nodes[None, :]
    direction = (k + s * cosine) / np.sqrt(
        k**2 + s**2 + 2 * k * s * cosine)
    integral = 2 * np.pi * np.sum(
        weights[:, None] * weights[None, :] * smax * direction)
    return ALPHA / (4 * np.pi * EPS * k) * integral


gain = exchange_gain(Q_TYPICAL)
log_step = exchange_gain(Q_TYPICAL / 2) - gain
assert abs(log_step / (ALPHA / (4 * EPS) * np.log(2)) - 1) < 0.03
alpha_running = ALPHA / (1 + gain)
eps_eq_running = 1 + np.pi * alpha_running
energy_running = -E2 / (4 * HEIGHT) * (
    (eps_eq_running - 1) / (eps_eq_running + 1))


def percent(value):
    return 100 * (value / ENERGY - 1)


print("INPUTS")
print(f"vacuum coupling alpha: {ALPHA:.2f}")
print(f"charge height: {HEIGHT:.2f} nm")
print(f"temperature: {TEMPERATURE:.0f} K")
print(f"rough residual chemical potential: {RESIDUAL_MU:.3f} eV")
print(f"rough lattice constant: {LATTICE:.3f} nm")
print(f"rough sigma screening length: {SIGMA_LENGTH:.2f} nm")
print(f"rough substrate permittivity: {SUBSTRATE:.1f}")
print("MODEL RESULTS")
print(f"e^2/(4 pi eps0): {E2:.5f} eV nm")
print(f"Dirac velocity: {VELOCITY:.4e} m/s")
print(f"hbar v: {HV:.5f} eV nm")
print(f"in-plane RPA factor eps: {EPS:.4f}")
print(f"equivalent half-space permittivity: {EPS_EQ:.4f}")
print(f"image-charge fraction R: {R:.4f}")
print(f"image energy: {ENERGY:.4f} eV")
print(f"image energy times height: {ENERGY*HEIGHT:.4f} eV nm")
print(f"same coefficient: {10*ENERGY*HEIGHT:.3f} eV angstrom")
print(f"peak induced density: {induced_density(0)*1e14:.3e} e/cm2")
print(f"screened potential energy scale: {E2/(EPS*HEIGHT):.4f} eV")
print(f"equivalent permittivity on substrate: {SUBSTRATE+np.pi*ALPHA:.4f}")
print("NEGLECTED EFFECTS")
print(f"thermal energy kT: {KT:.5f} eV")
print(f"thermal length hbar v/kT: {HV/KT:.2f} nm")
for distance in (HEIGHT, 100 * HEIGHT):
    value = 2 * thermal_screening(1 / (2 * distance)) - 1
    print(f"thermal eps_eq at q=1/(2d), d={distance:.0f} nm: {value:.3f}")
print(f"image energy change, temperature: {percent(thermal_energy):+.2f} %")
print(f"net density at residual potential: {net_density*1e14:.3e} cm^-2")
print(f"image energy change, T and doping: {percent(doped_energy):+.2f} %")
print(f"typical wavenumber 1/(2d): {Q_TYPICAL:.3f} nm^-1")
print(f"polarization change, pi lattice: {100*lattice_change:+.2f} %")
print(f"image energy change, sigma bands: {percent(sigma_energy):+.2f} %")
print(f"Dirac-cone momentum cutoff: {CUTOFF:.3f} nm^-1")
print(f"velocity gain, screened exchange: {100*gain:+.1f} %")
print(f"coupling after velocity gain: {alpha_running:.3f}")
print(f"eps_eq after velocity gain: {eps_eq_running:.3f}")
print(f"image energy change, velocity: {percent(energy_running):+.2f} %")
print(f"screened coupling alpha/eps: {ALPHA/EPS:.4f}")
print(f"nonlinear cosine response change: {100*nonlinear_change:+.2f} %")
print("NUMERICAL CHECKS")
print(f"Pi*hbar v/q from quadrature: {polarization(1, 1e-8)*HV:.6f}")
print(f"Pi*hbar v/q from diagonalization: {linear_response:.5f}")
print(f"image energy from sheet charge: {real_space_energy:.6f} eV")
print("OK")
```

It prints:

```
INPUTS
vacuum coupling alpha: 2.20
charge height: 1.00 nm
temperature: 300 K
rough residual chemical potential: 0.030 eV
rough lattice constant: 0.246 nm
rough sigma screening length: 0.20 nm
rough substrate permittivity: 3.9
MODEL RESULTS
e^2/(4 pi eps0): 1.43996 eV nm
Dirac velocity: 9.9441e+05 m/s
hbar v: 0.65453 eV nm
in-plane RPA factor eps: 4.4558
equivalent half-space permittivity: 7.9115
image-charge fraction R: 0.7756
image energy: -0.2792 eV
image energy times height: -0.2792 eV nm
same coefficient: -2.792 eV angstrom
peak induced density: -1.234e+13 e/cm2
screened potential energy scale: 0.3232 eV
equivalent permittivity on substrate: 10.8115
NEGLECTED EFFECTS
thermal energy kT: 0.02585 eV
thermal length hbar v/kT: 25.32 nm
thermal eps_eq at q=1/(2d), d=1 nm: 7.981
thermal eps_eq at q=1/(2d), d=100 nm: 193.829
image energy change, temperature: +4.53 %
net density at residual potential: 1.723e+11 cm^-2
image energy change, T and doping: +5.26 %
typical wavenumber 1/(2d): 0.500 nm^-1
polarization change, pi lattice: +0.17 %
image energy change, sigma bands: +0.62 %
Dirac-cone momentum cutoff: 10.949 nm^-1
velocity gain, screened exchange: +49.0 %
coupling after velocity gain: 1.476
eps_eq after velocity gain: 5.638
image energy change, velocity: -9.91 %
screened coupling alpha/eps: 0.4937
nonlinear cosine response change: +3.28 %
NUMERICAL CHECKS
Pi*hbar v/q from quadrature: 0.250000
Pi*hbar v/q from diagonalization: 0.24833
image energy from sheet charge: -0.279199 eV
OK
```
